# Stoner Enhancement from the Spin Dyson Equation of a Paramagnet: a numerical check

```python
"""Spin susceptibility of a Kohn-Sham paramagnet in a uniform Zeeman field b.

Result under test:  M/b = N / (1 - N*I_eff),
    I_eff = I + <w| P (1 - R K P)^(-1) |w>,   I = <gamma|K|gamma>,
and the Stoner factor 1/(1 - N*I) is a lower bound on the enhancement,
while the paramagnet is stable against small cell-periodic moments, and
exact if K gamma is uniform.
Symbols: M moment per cell (number of up minus down electrons); N density
of states at the Fermi level, both spins, per cell (thermally averaged);
gamma normalized Fermi-surface density; K = -d2Exc/dm2 spin kernel;
P = minus the Kohn-Sham response, both spins; w = K gamma - I;
R f = f - <gamma|f>.
Model: one-dimensional crystal, Hartree atomic units, energy density
    g*n^2/2 - c*(n_up^(4/3) + n_down^(4/3)).
"""
import numpy as np
from scipy.constants import physical_constants
from scipy.optimize import brentq
from scipy.special import expit

HARTREE_EV = physical_constants["Hartree energy in eV"][0]
cell = 4.0          # lattice constant, bohr
v_lattice = 0.4     # amplitude of the cosine potential, hartree
g_charge = 0.5      # contact charge repulsion, hartree bohr
c_spin = 0.3        # strength of the spin-dependent energy
kT = 0.01           # electronic temperature, hartree
electrons = 1.0     # per cell
n_grid, g_max, n_k = 32, 7, 48

dx = cell / n_grid
x = dx * np.arange(n_grid)
g_index = np.arange(-g_max, g_max + 1)
g_vec = 2 * np.pi * g_index / cell
waves = np.exp(1j * np.outer(x, g_vec)) / np.sqrt(cell)
v_ext = v_lattice * np.cos(2 * np.pi * x / cell)
one = np.ones(n_grid)
identity = np.eye(n_grid)


def k_mesh(count):
    return 2 * np.pi / cell * ((np.arange(count) + 0.5) / count - 0.5)


def bands(potential, k_points):
    """Energies [k, band], periodic orbitals [k, x, band], coefficients."""
    v_g = np.fft.fft(potential) / n_grid
    h_pot = v_g[(g_index[:, None] - g_index[None, :]) % n_grid]
    kinetic = 0.5 * (k_points[:, None] + g_vec[None, :]) ** 2
    h = h_pot[None] + kinetic[:, :, None] * np.eye(len(g_vec))[None]
    energy, coeff = np.linalg.eigh(h)
    return energy, waves @ coeff, coeff


def occupation(energy, mu, temperature):
    return expit(-(energy - mu) / temperature)


def density(occ, orbitals):
    return np.einsum("kn,kxn->x", occ, np.abs(orbitals) ** 2) / len(occ)


def chemical_potential(e_up, e_down, temperature):
    def excess(mu):
        total = (occupation(e_up, mu, temperature).sum()
                 + occupation(e_down, mu, temperature).sum())
        return total / len(e_up) - electrons
    low = min(e_up.min(), e_down.min())
    return brentq(excess, low - 1.0, low + 3.0, xtol=1e-14)


def spin_potential(n_this, n_other):
    return (v_ext + g_charge * (n_this + n_other)
            - 4 / 3 * c_spin * np.cbrt(n_this))


def self_consistent(field, n_up, n_down):
    k_points = k_mesh(n_k)
    for _ in range(1500):
        e_u, u_u, _c = bands(spin_potential(n_up, n_down) - field, k_points)
        e_d, u_d, _c = bands(spin_potential(n_down, n_up) + field, k_points)
        mu = chemical_potential(e_u, e_d, kT)
        new_up = density(occupation(e_u, mu, kT), u_u)
        new_down = density(occupation(e_d, mu, kT), u_d)
        change = max(np.abs(new_up - n_up).max(),
                     np.abs(new_down - n_down).max())
        n_up = n_up + 0.7 * (new_up - n_up)
        n_down = n_down + 0.7 * (new_down - n_down)
        if change < 1e-12:
            return n_up, n_down, mu
    raise AssertionError("self-consistency not reached")


# ---- paramagnet held to the lattice period, and its Kohn-Sham response ----
# It is not the ground state: in a doubled cell a state with staggered
# moments has a lower free energy.
start = one * electrons / (2 * cell)
n_half, n_half_down, mu0 = self_consistent(0.0, start, start)
assert np.abs(n_half - n_half_down).max() < 1e-10
n0 = n_half + n_half_down
v0 = spin_potential(n_half, n_half)
energy, orbitals, _c = bands(v0, k_mesh(n_k))
occ = occupation(energy, mu0, kT)

response = np.zeros((n_grid, n_grid))
for e, f, u in zip(energy, occ, orbitals):
    gap = e[:, None] - e[None, :]
    close = np.abs(gap) < 1e-9
    slope = (f * (1 - f) / kT)[:, None] * np.ones_like(gap)
    weight = np.where(close, slope,
                      -(f[:, None] - f[None, :]) / np.where(close, 1.0, gap))
    pair = (u.conj()[:, :, None] * u[:, None, :]).reshape(n_grid, -1)
    response += 2 / n_k * ((pair * weight.ravel()) @ pair.conj().T).real
P = response * dx    # acts on grid functions

# Local density of states from the change of density with mu, potential fixed
step = 1e-5
local_dos = 2 * (density(occupation(energy, mu0 + step, kT), orbitals)
                 - density(occupation(energy, mu0 - step, kT), orbitals)
                 ) / (2 * step)
N = dx * local_dos.sum()
assert np.abs(P @ one - local_dos).max() < 1e-5 * local_dos.max()
# Below, N and gamma are taken from the analytic derivative of f
local_dos = 2 * density(occ * (1 - occ) / kT, orbitals)
N = dx * local_dos.sum()
gamma = local_dos / N
assert np.linalg.eigvalsh((response + response.T) / 2).min() > -1e-10


def dyson(K):
    """Magnetization per unit uniform field; K acts on grid functions."""
    return np.linalg.solve(identity - P @ K, P @ one)


def stoner_i(K):
    return dx * gamma @ K @ gamma


def correction(K):
    """Exact and lowest-order additions to the Fermi-surface average."""
    w = K @ gamma - stoner_i(K)
    R = identity - dx * np.outer(one, gamma)
    y = np.linalg.solve(identity - R @ K @ P, w)
    return dx * w @ P @ y, dx * w @ P @ w


def largest_mode(K):
    return np.linalg.eigvals(P @ K).real.max()


# ---- spin kernel of the model functional ----
kernel = 2 * c_spin / 9 * (n0 / 2) ** (-2 / 3)


def energy_density(n, m):
    return (g_charge * n ** 2 / 2
            - c_spin * (((n + m) / 2) ** (4 / 3) + ((n - m) / 2) ** (4 / 3)))


dm = 1e-3 * n0
second = (energy_density(n0, dm) - 2 * energy_density(n0, 0 * dm)
          + energy_density(n0, -dm)) / dm ** 2
assert np.allclose(-second, kernel, rtol=1e-4)

K = np.diag(kernel)
I = stoner_i(K)
delta, delta_low = correction(K)
mode = largest_mode(K)
assert mode < 1 and N * I < 1
m_unit = dyson(K)
chi = dx * m_unit.sum()
enhancement = chi / N
stoner = 1 / (1 - N * I)
assert abs(enhancement * (1 - N * (I + delta)) - 1) < 1e-8
assert enhancement >= stoner - 1e-10
assert mode >= N * I - 1e-10
# Moment equals N times the Fermi-surface average of the total field
total_field = one + K @ m_unit
mean_field = dx * gamma @ total_field
assert abs(chi - N * mean_field) < 1e-8 * chi

# ---- independent road: self-consistent states in finite fields ----
b = 5e-4
results = []
for field in (b, 2 * b):
    up, down, mu = self_consistent(field, n_half, n_half)
    results.append((dx * (up - down).sum(), np.abs(up + down - n0).max(),
                    abs(mu - mu0)))
(M1, dn1, dmu1), (M2, dn2, dmu2) = results
chi_field = (4 * M1 / b - M2 / (2 * b)) / 3    # removes the b^2 error
assert abs(chi_field / chi - 1) < 1e-4
assert 3.6 < dn2 / dn1 < 4.4                    # density changes as b^2

# ---- low-temperature limit: a true Fermi-surface average ----
# The potential v0 stays the one converged at kT = 0.01 hartree; only the
# occupations are cooled.
k_fermi = np.pi * electrons / (2 * cell)
_e, u_f, c_f = bands(v0, np.array([k_fermi]))
velocity = np.sum(np.abs(c_f[0, :, 0]) ** 2 * (k_fermi + g_vec))
N_fermi = 2 * cell / (np.pi * abs(velocity))
gamma_fermi = np.abs(u_f[0, :, 0]) ** 2
I_fermi = dx * np.sum(kernel * gamma_fermi ** 2)
e_dense, u_dense, _c = bands(v0, k_mesh(800))
cold = []
for temperature in (0.004, 0.002):
    mu = chemical_potential(e_dense, e_dense, temperature)
    f = occupation(e_dense, mu, temperature)
    ldos = 2 * density(f * (1 - f) / temperature, u_dense)
    N_t = dx * ldos.sum()
    cold.append((N_t, dx * np.sum(kernel * (ldos / N_t) ** 2)))
error_ratio = (cold[0][0] - N_fermi) / (cold[1][0] - N_fermi)
assert 3 < error_ratio < 5                      # error falls as T^2
assert abs(cold[1][0] / N_fermi - 1) < 0.01
assert abs(cold[1][1] / I_fermi - 1) < 0.01

# ---- uniform exchange field: the Stoner factor must be exact ----
K_uniform = np.diag(0.5 / N / gamma)
S_uniform = dx * dyson(K_uniform).sum() / N
assert abs(S_uniform - 2.0) < 1e-7

# ---- random nonlocal kernels: exact formula and lower bound ----
rng = np.random.default_rng(3)
smallest_excess = np.inf
for _ in range(200):
    trial = rng.normal(size=(n_grid, n_grid))
    trial = trial + trial.T
    trial *= 0.8 / largest_mode(trial)
    S_trial = dx * dyson(trial).sum() / N
    I_trial = stoner_i(trial)
    d_trial = correction(trial)[0]
    assert abs(S_trial * (1 - N * (I_trial + d_trial)) - 1) < 1e-6
    smallest_excess = min(smallest_excess, S_trial - 1 / (1 - N * I_trial))
assert smallest_excess > -1e-9

# ---- kernel concentrated in the potential well, scaled to N*I = 0.6 ----
shape = ((1 - np.cos(2 * np.pi * x / cell)) / 2) ** 4
K_well = np.diag(shape)
K_well = K_well * 0.6 / (N * stoner_i(K_well))
I_well = stoner_i(K_well)
d_well, d_well_low = correction(K_well)
mode_well = largest_mode(K_well)
assert mode_well < 1
S_well = dx * dyson(K_well).sum() / N
assert abs(S_well * (1 - N * (I_well + d_well)) - 1) < 1e-8
assert S_well > 1 / (1 - N * I_well)

print(f"lattice constant: {cell:.1f} bohr")
print(f"cosine potential amplitude: {v_lattice:.1f} hartree")
print(f"charge repulsion g: {g_charge:.1f} hartree bohr")
print(f"spin energy strength c: {c_spin:.1f} hartree bohr^(1/3)")
print(f"electrons per cell: {electrons:.0f}")
print(f"temperature kT: {kT:.3f} hartree")
print(f"density, smallest: {n0.min():.4f} bohr^-1")
print(f"density, largest: {n0.max():.4f} bohr^-1")
print(f"kernel K, smallest: {kernel.min():.4f} hartree bohr")
print(f"kernel K, largest: {kernel.max():.4f} hartree bohr")
print(f"N, both spins: {N:.4f} per hartree per cell")
print(f"I, Fermi-surface average: {I:.5f} hartree")
print(f"I converted: {I * HARTREE_EV:.4f} eV")
print(f"product N*I: {N * I:.5f}")
print(f"Stoner enhancement 1/(1-N*I): {stoner:.5f}")
print(f"exact correction to I: {delta:.3e} hartree")
print(f"lowest-order correction to I: {delta_low:.3e} hartree")
print(f"enhancement from Dyson equation: {enhancement:.5f}")
print(f"Fermi-surface mean of total field / b: {mean_field:.5f}")
print(f"M/b from Dyson equation: {chi:.4f} per hartree per cell")
print(f"M/b from finite fields: {chi_field:.4f} per hartree per cell")
print(f"smaller finite field b: {b:.1e} hartree")
print(f"moment at that field: {M1:.6f} electron spins per cell")
print(f"largest density change at b: {dn1:.2e} bohr^-1")
print(f"density change ratio, 2b to b: {dn2 / dn1:.3f}")
print(f"chemical potential change at b: {dmu1:.2e} hartree")
print(f"Fermi velocity: {abs(velocity):.5f} atomic units")
print(f"N from Fermi points, T=0: {N_fermi:.4f} per hartree per cell")
print(f"N at kT=0.002 hartree: {cold[1][0]:.4f} per hartree per cell")
print(f"I from Fermi points, T=0: {I_fermi:.5f} hartree")
print(f"I at kT=0.002 hartree: {cold[1][1]:.5f} hartree")
print(f"error ratio of N, kT 0.004 to 0.002: {error_ratio:.3f}")
print(f"kernel scale at cell-periodic instability, fixed P: {1 / mode:.5f}")
print(f"Stoner estimate of that kernel scale: {1 / (N * I):.5f}")
print(f"uniform exchange field, N*I=0.5, enhancement: {S_uniform:.5f}")
print(f"random kernels, smallest excess over Stoner: {smallest_excess:.2e}")
print(f"well kernel, N*I: {N * I_well:.5f}")
print(f"well kernel, I: {I_well:.5f} hartree")
print(f"well kernel, exact correction to I: {d_well:.5f} hartree")
print(f"well kernel, lowest-order correction: {d_well_low:.5f} hartree")
print(f"well kernel, Stoner enhancement: {1 / (1 - N * I_well):.4f}")
print(f"well kernel, Dyson enhancement: {S_well:.4f}")
print(f"well kernel, largest eigenvalue of PK: {mode_well:.5f}")
print("all tests passed")
```

It prints:

```
lattice constant: 4.0 bohr
cosine potential amplitude: 0.4 hartree
charge repulsion g: 0.5 hartree bohr
spin energy strength c: 0.3 hartree bohr^(1/3)
electrons per cell: 1
temperature kT: 0.010 hartree
density, smallest: 0.1159 bohr^-1
density, largest: 0.4153 bohr^-1
kernel K, smallest: 0.1901 hartree bohr
kernel K, largest: 0.4451 hartree bohr
N, both spins: 8.8094 per hartree per cell
I, Fermi-surface average: 0.07081 hartree
I converted: 1.9267 eV
product N*I: 0.62375
Stoner enhancement 1/(1-N*I): 2.65783
exact correction to I: 3.031e-04 hartree
lowest-order correction to I: 2.729e-04 hartree
enhancement from Dyson equation: 2.67683
Fermi-surface mean of total field / b: 2.67683
M/b from Dyson equation: 23.5813 per hartree per cell
M/b from finite fields: 23.5813 per hartree per cell
smaller finite field b: 5.0e-04 hartree
moment at that field: 0.011792 electron spins per cell
largest density change at b: 6.55e-06 bohr^-1
density change ratio, 2b to b: 4.004
chemical potential change at b: 9.82e-06 hartree
Fermi velocity: 0.29912 atomic units
N from Fermi points, T=0: 8.5132 per hartree per cell
N at kT=0.002 hartree: 8.5224 per hartree per cell
I from Fermi points, T=0: 0.07080 hartree
I at kT=0.002 hartree: 0.07080 hartree
error ratio of N, kT 0.004 to 0.002: 4.134
kernel scale at cell-periodic instability, fixed P: 1.59159
Stoner estimate of that kernel scale: 1.60320
uniform exchange field, N*I=0.5, enhancement: 2.00000
random kernels, smallest excess over Stoner: 1.50e-02
well kernel, N*I: 0.60000
well kernel, I: 0.06811 hartree
well kernel, exact correction to I: 0.00519 hartree
well kernel, lowest-order correction: 0.00478 hartree
well kernel, Stoner enhancement: 2.5000
well kernel, Dyson enhancement: 2.8229
well kernel, largest eigenvalue of PK: 0.67121
all tests passed
```
